# Random methyl–ethyl scrambling between trimethylgallium and triethylgallium: verification in Python

```python
"""
Result under test: when methyl (Me) and ethyl (Et) groups are distributed at
random over gallium trialkyls,
    Q = [GaMe2Et][GaMeEt2] / ([GaMe3][GaEt3]) = 9   for every feed ratio.
With a reaction energy dE for GaMe3 + GaEt3 <-> GaMe2Et + GaMeEt2 the
equilibrium value becomes 9 exp(-dE/RT).
Symbols: p = methyl fraction of all alkyl groups, q = 1 - p,
tau = mean number of ligand swaps per molecule.
Arrays of species are indexed by the number of methyl groups, 0 to 3.
"""
from itertools import product
from math import comb

import numpy as np
from scipy.constants import R
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

NAMES = ["GaEt3", "GaMeEt2", "GaMe2Et", "GaMe3"]


def quotient(x):
    return x[1] * x[2] / (x[0] * x[3])


def binomial_fractions(p):
    return np.array([comb(3, k) * p**k * (1 - p)**(3 - k) for k in range(4)])


def swap_rates(tau, x):
    """Two random molecules exchange one randomly chosen ligand each."""
    rate = np.zeros(4)
    for i, j in product(range(4), repeat=2):
        for a, b in product((0, 1), repeat=2):   # 1 = methyl leaves
            chance_a = i / 3 if a else 1 - i / 3
            chance_b = j / 3 if b else 1 - j / 3
            flow = 0.5 * x[i] * x[j] * chance_a * chance_b
            if flow == 0:
                continue
            rate[i] -= flow
            rate[j] -= flow
            rate[i - a + b] += flow
            rate[j - b + a] += flow
    return rate


def kinetic_fractions(p, times):
    start = [1 - p, 0.0, 0.0, p]
    run = solve_ivp(swap_rates, (0, times[-1]), start, method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-13)
    assert run.success
    return run.y.T


def finite_time_fractions(p, tau):
    s = np.exp(-tau / 3)
    return (p * binomial_fractions(s + (1 - s) * p)
            + (1 - p) * binomial_fractions((1 - s) * p))


# Number of ordered arrangements of each species, by listing them all
arrangements = np.zeros(4)
for sites in product((0, 1), repeat=3):
    arrangements[sum(sites)] += 1


def minimum_free_energy(p, energies, temperature):
    """Minimize the ideal-mixture free energy at fixed ligand balance."""
    def composition(v):
        x1, x2 = v
        return np.array([1 - p - (x2 + 2 * x1) / 3, x1, x2,
                         p - (2 * x2 + x1) / 3])

    def free_energy(v):
        x = composition(v)
        if np.any(x <= 0):
            return 1e3
        return np.sum(x * (np.log(x / arrangements)
                           + energies / (R * temperature)))

    guess = 0.5 * min(p, 1 - p) * np.ones(2)
    best = minimize(free_energy, guess, method="Nelder-Mead",
                    options={"xatol": 1e-10, "fatol": 1e-15,
                             "maxiter": 2000, "maxfev": 4000})
    return composition(best.x)


# Example: a bubbler charge
n_tmga, n_tega = 0.20, 0.10      # mol
volume = 0.035                   # L, rough
temperature = 300.0              # K
n_total = n_tmga + n_tega
p = n_tmga / n_total
fractions = binomial_fractions(p)
amounts = n_total * fractions
concentrations = amounts / volume
assert abs(np.dot(np.arange(4), amounts) - 3 * n_tmga) < 1e-12

# Test 1: shuffle real ligands and deal them out in threes
molecules = 1_000_000
rng = np.random.default_rng(12)
ligands = np.zeros(3 * molecules, dtype=np.int8)
ligands[:round(3 * molecules * p)] = 1
rng.shuffle(ligands)
counts = np.bincount(ligands.reshape(-1, 3).sum(axis=1), minlength=4)
q_shuffle = quotient(counts.astype(float))
sigma = 9 * np.sqrt(np.sum(1 / counts))      # counting error of Q
assert abs(q_shuffle - 9) < 5 * sigma
assert np.max(np.abs(counts / molecules - fractions)) < 0.003

# Test 2: swap kinetics from unmixed reagents, several feeds
feeds = [0.2, 0.5, p]
q_kinetic = []
for feed in feeds:
    end = kinetic_fractions(feed, [90.0])[-1]
    q_kinetic.append(quotient(end))
    assert abs(q_kinetic[-1] - 9) < 1e-4
times = [3.0, 6.0, 12.0, 24.0]
course = kinetic_fractions(p, times)
for tau, x in zip(times, course):
    assert np.max(np.abs(x - finite_time_fractions(p, tau))) < 1e-7

# Test 3: free-energy minimum, without and with an energy preference
biased = {}
for d_e in (0.0, 1000.0, -1000.0):           # J/mol for the reaction
    # unequal split between the two mixed species: Q depends only on the sum
    energies = np.array([0.0, 0.3 * d_e, 0.7 * d_e, 0.0])
    x = minimum_free_energy(p, energies, temperature)
    biased[d_e] = quotient(x)
    expected = 9 * np.exp(-d_e / (R * temperature))
    assert abs(biased[d_e] / expected - 1) < 1e-4
ten_percent_energy = R * temperature * np.log(1.1)

print(f"GaMe3 charged: {n_tmga:.2f} mol")
print(f"GaEt3 charged: {n_tega:.2f} mol")
print(f"Liquid volume (rough): {1000 * volume:.0f} mL")
print(f"Temperature: {temperature:.0f} K")
print(f"Methyl fraction p: {p:.4f}")
print(f"Ethyl fraction q: {1 - p:.4f}")
for k in (3, 2, 1, 0):
    print(f"{NAMES[k]}: fraction {fractions[k]:.4f}, "
          f"amount {amounts[k]:.4f} mol, "
          f"concentration {concentrations[k]:.3f} mol/L")
print(f"Fraction of mixed molecules: {fractions[1] + fractions[2]:.4f}")
print(f"Product of mixed concentrations: "
      f"{concentrations[1] * concentrations[2]:.3f} (mol/L)^2")
print(f"Product of unmixed concentrations: "
      f"{concentrations[0] * concentrations[3]:.3f} (mol/L)^2")
print(f"Q from these concentrations: {quotient(concentrations):.4f}")
print(f"Shuffled molecules: {molecules}")
print(f"Q from shuffle: {q_shuffle:.3f}, counting error {sigma:.3f}")
for feed, value in zip(feeds, q_kinetic):
    print(f"Q from swap kinetics at p = {feed:.3f}, tau = 90: {value:.5f}")
for tau, x in zip(times, course):
    print(f"Q after {tau:.0f} swaps per molecule: {quotient(x):.3f}")
for d_e, value in biased.items():
    print(f"Q at free-energy minimum, dE = {d_e / 1000:+.1f} kJ/mol: "
          f"{value:.3f}")
print(f"RT: {R * temperature / 1000:.3f} kJ/mol")
print(f"R ln 9: {R * np.log(9):.2f} J/(mol K)")
print(f"Energy that lowers Q by the factor 1.1: "
      f"{ten_percent_energy / 1000:.3f} kJ/mol")
print("verified")
```

Output:

```
GaMe3 charged: 0.20 mol
GaEt3 charged: 0.10 mol
Liquid volume (rough): 35 mL
Temperature: 300 K
Methyl fraction p: 0.6667
Ethyl fraction q: 0.3333
GaMe3: fraction 0.2963, amount 0.0889 mol, concentration 2.540 mol/L
GaMe2Et: fraction 0.4444, amount 0.1333 mol, concentration 3.810 mol/L
GaMeEt2: fraction 0.2222, amount 0.0667 mol, concentration 1.905 mol/L
GaEt3: fraction 0.0370, amount 0.0111 mol, concentration 0.317 mol/L
Fraction of mixed molecules: 0.6667
Product of mixed concentrations: 7.256 (mol/L)^2
Product of unmixed concentrations: 0.806 (mol/L)^2
Q from these concentrations: 9.0000
Shuffled molecules: 1000000
Q from shuffle: 9.057, counting error 0.055
Q from swap kinetics at p = 0.200, tau = 90: 9.00000
Q from swap kinetics at p = 0.500, tau = 90: 9.00000
Q from swap kinetics at p = 0.667, tau = 90: 9.00000
Q after 3 swaps per molecule: 3.088
Q after 6 swaps per molecule: 7.636
Q after 12 swaps per molecule: 8.973
Q after 24 swaps per molecule: 9.000
Q at free-energy minimum, dE = +0.0 kJ/mol: 9.000
Q at free-energy minimum, dE = +1.0 kJ/mol: 6.027
Q at free-energy minimum, dE = -1.0 kJ/mol: 13.439
RT: 2.494 kJ/mol
R ln 9: 18.27 J/(mol K)
Energy that lowers Q by the factor 1.1: 0.238 kJ/mol
verified
```
